# First excited triangular-well level from an orthogonal trial state: verification in Python

```python
# Result under test: for H = -d2/dz2 + z on z > 0 with a hard wall at z = 0,
# phi1 = N z (1-c z) exp(-d z/2) is orthogonal to the Fang-Howard state
# phi0 = sqrt(b^3/2) z exp(-b z/2) when c = (b+d)/6; its energy, minimized
# over d at the ground-state b, estimates the first excited level.
# Scaled units: length ell = (hbar^2/(2 m e F))^(1/3), energy e F ell.
# F: surface field without inversion charge, m: mass normal to the interface,
# b, c, d: inverse lengths.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar, brentq
from scipy.special import airy, ai_zeros

# ---------- orthogonality, solved symbolically ----------
z, b, c, d = sp.symbols("z b c d", positive=True)
overlap = sp.integrate(sp.expand(z**2 * (1 - c*z)) * sp.exp(-(b + d)*z/2),
                       (z, 0, sp.oo))
c_solutions = sp.solve(sp.Eq(sp.simplify(overlap), 0), c)
assert len(c_solutions) == 1
assert sp.simplify(c_solutions[0] - (b + d)/6) == 0

# ---------- quantities from the definition, by quadrature ----------
ground_expr = z*sp.exp(-b*z/2)
excited_expr = z*(1 - c*z)*sp.exp(-d*z/2)
ground_fn = sp.lambdify((z, b), ground_expr, "numpy")
ground_slope = sp.lambdify((z, b), sp.diff(ground_expr, z), "numpy")
excited_fn = sp.lambdify((z, c, d), excited_expr, "numpy")
excited_slope = sp.lambdify((z, c, d), sp.diff(excited_expr, z), "numpy")


def integral(function, decay):
    return quad(function, 0, 80/decay, epsabs=1e-13, epsrel=1e-11,
                limit=300)[0]


def excited_by_quadrature(bv, dv):
    cv = (bv + dv)/6
    norm = integral(lambda x: excited_fn(x, cv, dv)**2, dv)
    kinetic = integral(lambda x: excited_slope(x, cv, dv)**2, dv)/norm
    depth = integral(lambda x: x*excited_fn(x, cv, dv)**2, dv)/norm
    return norm, kinetic, depth


def ground_by_quadrature(bv):
    norm = integral(lambda x: ground_fn(x, bv)**2, bv)
    energy = integral(lambda x: ground_slope(x, bv)**2
                      + x*ground_fn(x, bv)**2, bv)/norm
    return norm, energy


def coupling_by_quadrature(bv, dv):
    cv = (bv + dv)/6
    value = integral(lambda x: ground_slope(x, bv)*excited_slope(x, cv, dv)
                     + x*ground_fn(x, bv)*excited_fn(x, cv, dv), (bv + dv)/2)
    return value/np.sqrt(ground_by_quadrature(bv)[0]
                         * excited_by_quadrature(bv, dv)[0])


# ---------- derived formulas ----------
def excited_by_formula(bv, dv):
    q = bv**2 - bv*dv + dv**2
    norm = 2*q/(3*dv**5)
    kinetic = dv**2*(bv**2 - bv*dv + 7*dv**2)/(12*q)
    depth = (5*bv**2 - 2*bv*dv + 2*dv**2)/(dv*q)
    return norm, kinetic, depth


def excited_energy(bv, dv):
    return sum(excited_by_formula(bv, dv)[1:])


def ground_energy(bv):
    return bv**2/4 + 3/bv


def coupling(bv, dv):
    s = (bv + dv)/2
    n = 1/np.sqrt(excited_by_formula(bv, dv)[0])
    return np.sqrt(bv**3/2)*n*(bv/(3*s**2) - 2/s**4)


def upper_root(bv, dv):
    e0, e1, h = ground_energy(bv), excited_energy(bv, dv), coupling(bv, dv)
    return (e0 + e1)/2 + np.sqrt((e1 - e0)**2/4 + h**2)


for bv, dv in [(1.2, 2.3), (1.8, 1.7), (3.1, 1.4), (2.0, 2.0)]:
    assert np.allclose(excited_by_quadrature(bv, dv),
                       excited_by_formula(bv, dv), rtol=1e-8)
    assert abs(ground_by_quadrature(bv)[1] - ground_energy(bv)) < 1e-8
    assert abs(coupling_by_quadrature(bv, dv) - coupling(bv, dv)) < 1e-8

# ---------- minima ----------
ground_min = minimize_scalar(lambda x: ground_by_quadrature(x)[1],
                             bounds=(0.5, 5), method="bounded",
                             options={"xatol": 1e-9})
b0 = 6**(1/3)
e0_trial = ground_energy(b0)
assert abs(ground_min.x - b0) < 1e-4
assert abs(e0_trial - 0.75*b0**2) < 1e-12
roots = np.roots([7, -11, 15, -4, 5, -15, 10, -5])
positive = [r.real for r in roots if abs(r.imag) < 1e-9 and r.real > 0]
assert len(positive) == 1
ratio = positive[0]
d0 = ratio*b0
excited_min = minimize_scalar(lambda x: sum(excited_by_quadrature(b0, x)[1:]),
                              bounds=(0.5, 5), method="bounded",
                              options={"xatol": 1e-9})
assert abs(excited_min.x - d0) < 1e-4
e1_trial = excited_energy(b0, d0)
assert abs(excited_min.fun - e1_trial) < 1e-8
c0 = (b0 + d0)/6
kinetic0, depth0 = excited_by_formula(b0, d0)[1:]
e1_equal = sum(excited_by_quadrature(b0, b0)[1:])
assert abs(e1_equal - 17*b0**2/12) < 1e-8
assert abs(coupling_by_quadrature(b0, b0)) < 1e-8

# ---------- reference levels: Airy zeros and finite differences ----------
airy_levels = -ai_zeros(150)[0]
e0_ref, e1_ref = airy_levels[:2]
step = 0.01
grid = step*np.arange(1, 2001)


def grid_levels(extra=0.0):
    return eigh_tridiagonal(2/step**2 + grid + extra,
                            -np.ones(grid.size - 1)/step**2,
                            eigvals_only=True, select="i",
                            select_range=(0, 1))


plain_levels = grid_levels()
assert np.allclose(plain_levels, [e0_ref, e1_ref], atol=1e-4)

# Upper 2x2 root is a bound for any b, d; the orthogonal mean energy is not.
for bv in (0.8, 1.8, 3.0, 9.0):
    for dv in (0.9, 1.7, 2.5, 3.3):
        assert upper_root(bv, dv) > e1_ref
bad_b = 9.0
bad_min = minimize_scalar(lambda x: sum(excited_by_quadrature(bad_b, x)[1:]),
                          bounds=(0.5, 6), method="bounded")
assert bad_min.fun < e1_ref
root_at_d0 = upper_root(b0, d0)
assert root_at_d0 >= e1_trial > e1_ref

# ---------- decomposition of the trial state into Airy states ----------
fine = np.linspace(0, 40, 8001)
trial = excited_fn(fine, c0, d0)/np.sqrt(excited_by_formula(b0, d0)[0])
weights = []
for level in airy_levels:
    state = airy(fine - level)[0]/abs(airy(-level)[1])
    weights.append(simpson(state*trial, x=fine)**2)
weights = np.array(weights)
assert abs(weights.sum() - 1) < 1e-3
lowering = weights[0]*(e1_ref - e0_ref)
raising = e1_trial - e1_ref + lowering
partial_raising = np.sum(weights[2:]*(airy_levels[2:] - e1_ref))
# The omitted states contribute a slowly falling positive tail.
assert 0.94*raising < partial_raising < raising*(1 + 1e-6)
# Wall curvature fixes the high-state weights: p_n -> phi1''(0)^2 / E_n^4.
wall_curvature = -(2*c0 + d0)/np.sqrt(excited_by_formula(b0, d0)[0])
tail_ratio = weights[100]*airy_levels[100]**4/wall_curvature**2
assert abs(tail_ratio - 1) < 0.1

# ---------- silicon example, rough typical parameters ----------
q, hbar, m0 = const.e, const.hbar, const.m_e
mass, light_mass, oxide_mass = 0.916, 0.19, 0.5
field_mv_cm, doping_cm3, inversion_cm2 = 0.40, 5e17, 1e11
eps_si, eps_ox, barrier_ev = 11.7, 3.9, 3.1
mobility, nonparabolicity, temperature = 300.0, 0.5, 300.0
field = field_mv_cm*1e8
ell = (hbar**2/(2*mass*m0*q*field))**(1/3)
nm = ell*1e9
unit_mev = field*ell*1e3
unit_ev = unit_mev/1e3
b_si = (12*mass*m0*q*field/hbar**2)**(1/3)
assert abs(b_si*ell - b0) < 1e-10

width = eps_si*const.epsilon_0*field/(q*doping_cm3*1e6)
bending = field*width/2
curvature_shift = grid_levels(-grid**2/(2*width/ell))[1] - plain_levels[1]
first_order = -(8/15)*e1_ref**2/(2*width/ell)
assert abs(curvature_shift/first_order - 1) < 0.1

density = (airy(grid - e0_ref)[0]/airy(-e0_ref)[1])**2
filled = cumulative_trapezoid(density, grid, initial=0)
hartree_shape = cumulative_trapezoid(1 - filled, grid, initial=0)
inversion_field = q*inversion_cm2*1e4/(eps_si*const.epsilon_0)
hartree_shift = (grid_levels(inversion_field/field*hartree_shape)[1]
                 - plain_levels[1])
image_ev_m = (q/(16*np.pi*const.epsilon_0)*(eps_si - eps_ox)
              / (eps_si*(eps_si + eps_ox)))
image_shift = (grid_levels(image_ev_m/(unit_ev*ell)/grid)[1]
               - plain_levels[1])
kappa = np.sqrt(2*oxide_mass*m0*q*(barrier_ev - e1_ref*unit_ev))/hbar
leak = oxide_mass/(mass*kappa*ell)
leaky_level = brentq(lambda e: airy(-e)[0] - leak*airy(-e)[1],
                     e1_ref - 0.3, e1_ref + 0.05)
oxide_shift = leaky_level - e1_ref
assert abs(oxide_shift/(-leak) - 1) < 0.05
excited_airy = airy(fine - e1_ref)[0]/abs(airy(-e1_ref)[1])
kinetic_squared = simpson(((e1_ref - fine)*excited_airy)**2, x=fine)
assert abs(kinetic_squared - e1_ref**2/5) < 1e-6
nonparabolic_mev = -nonparabolicity*kinetic_squared*unit_ev**2*1e3
broadening_mev = hbar/(mobility*1e-4*light_mass*m0)*1e3
thermal_mev = const.k*temperature/q*1e3
light_level_mev = e0_ref*unit_mev*(mass/light_mass)**(1/3)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Scaled results (length ell, energy eF ell)")
show("b", b0)
show("d/b at minimum", ratio)
show("d", d0)
show("c", c0)
show("trial E0", e0_trial)
show("trial E1", e1_trial)
show("E1 with d = b", e1_equal)
show("Airy E0", e0_ref)
show("Airy E1", e1_ref)
show("E0 error", 100*(e0_trial/e0_ref - 1), "%", 2)
show("E1 error", 100*(e1_trial/e1_ref - 1), "%", 2)
show("kinetic part of trial E1", kinetic0)
show("potential part of trial E1", depth0)
show("coupling h01 at best d", coupling(b0, d0), "", 5)
show("upper 2x2 root at best d", root_at_d0)
show("minimum E1 for bad b = 9", bad_min.fun)
show("weight of true ground state", weights[0], "", 5)
show("weight of true first excited state", weights[1], "", 5)
show("weight of all higher states", 1 - weights[:2].sum(), "", 5)
show("energy lowering by ground state", lowering)
show("energy raising by higher states", raising)
print("Silicon (100) example: inputs")
show("normal mass", mass, "m0", 3)
show("surface field without inversion charge", field_mv_cm, "MV/cm", 2)
print(f"doping: {doping_cm3:.1e} cm^-3")
print(f"inversion density: {inversion_cm2:.1e} cm^-2")
show("light normal mass", light_mass, "m0", 2)
print(f"relative permittivity Si, oxide: {eps_si}, {eps_ox}")
print(f"oxide barrier, mass: {barrier_ev} eV, {oxide_mass} m0")
print(f"mobility: {mobility:.0f} cm2/Vs; temperature: {temperature:.0f} K")
show("nonparabolicity", nonparabolicity, "1/eV", 1)
print("Silicon (100) example: results")
show("length ell", nm, "nm")
show("energy eF ell", unit_mev, "meV", 2)
print(f"b, d, c: {b0/nm:.4f}, {d0/nm:.4f}, {c0/nm:.4f} 1/nm")
print(f"node trial, Airy: {nm/c0:.3f}, {(e1_ref-e0_ref)*nm:.3f} nm")
print(f"mean depth trial, Airy: {depth0*nm:.3f}, {2*e1_ref*nm/3:.3f} nm")
print(f"E0 trial, Airy: {e0_trial*unit_mev:.1f}, {e0_ref*unit_mev:.1f} meV")
print(f"E1 trial, Airy: {e1_trial*unit_mev:.1f}, {e1_ref*unit_mev:.1f} meV")
print(f"E1-E0 trial, Airy: {(e1_trial-e0_trial)*unit_mev:.1f}, "
      f"{(e1_ref-e0_ref)*unit_mev:.1f} meV")
print("Neglected effects on E1 and regime checks")
show("lowest light-mass level", light_level_mev, "meV", 1)
show("depletion curvature shift", curvature_shift*unit_mev, "meV", 2)
show("inversion charge shift (field added to F, all in lowest subband)",
     hartree_shift*unit_mev, "meV", 2)
show("image potential shift", image_shift*unit_mev, "meV", 2)
show("oxide penetration shift", oxide_shift*unit_mev, "meV", 2)
show("nonparabolicity shift if isotropic (far smaller on heavy axis)",
     nonparabolic_mev, "meV", 2)
show("collision broadening hbar/tau", broadening_mev, "meV", 1)
show("thermal energy kT", thermal_mev, "meV", 1)
show("depletion width", width*1e9, "nm", 1)
show("band bending", bending, "eV", 3)
show("oxide field without inversion charge",
     field_mv_cm*eps_si/eps_ox, "MV/cm", 2)
print("no test failed")
```

It prints:

```
Scaled results (length ell, energy eF ell)
b: 1.8171
d/b at minimum: 0.9346
d: 1.6984
c: 0.5859
trial E0: 2.4764
trial E1: 4.6411
E1 with d = b: 4.6777
Airy E0: 2.3381
Airy E1: 4.0879
E0 error: 5.92 %
E1 error: 13.53 %
kinetic part of trial E1: 1.5822
potential part of trial E1: 3.0589
coupling h01 at best d: -0.06100
upper 2x2 root at best d: 4.6428
minimum E1 for bad b = 9: 3.1208
weight of true ground state: 0.00774
weight of true first excited state: 0.84010
weight of all higher states: 0.15216
energy lowering by ground state: 0.0135
energy raising by higher states: 0.5667
Silicon (100) example: inputs
normal mass: 0.916 m0
surface field without inversion charge: 0.40 MV/cm
doping: 5.0e+17 cm^-3
inversion density: 1.0e+11 cm^-2
light normal mass: 0.19 m0
relative permittivity Si, oxide: 11.7, 3.9
oxide barrier, mass: 3.1 eV, 0.5 m0
mobility: 300 cm2/Vs; temperature: 300 K
nonparabolicity: 0.5 1/eV
Silicon (100) example: results
length ell: 1.0131 nm
energy eF ell: 40.52 meV
b, d, c: 1.7936, 1.6764, 0.5783 1/nm
node trial, Airy: 1.729, 1.773 nm
mean depth trial, Airy: 3.099, 2.761 nm
E0 trial, Airy: 100.4, 94.8 meV
E1 trial, Airy: 188.1, 165.7 meV
E1-E0 trial, Airy: 87.7, 70.9 meV
Neglected effects on E1 and regime checks
lowest light-mass level: 160.1 meV
depletion curvature shift: -3.61 meV
inversion charge shift (field added to F, all in lowest subband): 2.12 meV
image potential shift: 8.67 meV
oxide penetration shift: -3.48 meV
nonparabolicity shift if isotropic (far smaller on heavy axis): -2.74 meV
collision broadening hbar/tau: 20.3 meV
thermal energy kT: 25.9 meV
depletion width: 51.7 nm
band bending: 1.035 eV
oxide field without inversion charge: 1.20 MV/cm
no test failed
```
